# Order of A and E levels in the threefold hindered rotor: a program that tests the result

```python
"""Threefold hindered rotor H = -F d2/dg2 + (V3/2)(1 - cos 3g), atomic units.
Tests: reduction to Mathieu's equation; Bloch blocks against a symmetry-blind
finite-difference ring; A levels against library Mathieu values; Hill
discriminant D = 2 (A), -1 (E) by ODE integration; formula and sign of D';
alternation of the A/E order; small-q gaps; deep-well 3/4 rule."""
import numpy as np
import sympy as sp
from scipy.linalg import eigh
from scipy.integrate import solve_ivp
from scipy.special import mathieu_a, mathieu_b
from scipy.constants import physical_constants as pc

CM = pc["hartree-inverse meter relationship"][0] / 100
GHZ = pc["hartree-hertz relationship"][0] / 1e9
K = 20
ks = np.arange(-K, K + 1)
NU_E = 2.0 / 3.0

# 1. symbolic change of variable on a trial function
g, x, Fs, Vs, Es = sp.symbols("g x F V E", positive=True)
y = x**3 * sp.exp(x)
xg = (3 * g + sp.pi) / 2
psi = y.subs(x, xg)
qs = Vs / (9 * Fs)
a_s = 4 * Es / (9 * Fs) - 2 * qs
lhs = -Fs * sp.diff(psi, g, 2) + Vs / 2 * (1 - sp.cos(3 * g)) * psi - Es * psi
rhs = (-sp.Rational(9, 4) * Fs
       * (sp.diff(y, x, 2) + (a_s - 2 * qs * sp.cos(2 * x)) * y)).subs(x, xg)
assert sp.simplify(sp.expand(lhs - rhs)) == 0


def block(q, nu):
    """Derived tridiagonal Bloch block in Mathieu units."""
    off = -q * np.ones(2 * K)
    return np.diag((2 * ks + nu) ** 2.0) + np.diag(off, 1) + np.diag(off, -1)


def levels(q, nu, n=8):
    return np.linalg.eigvalsh(block(q, nu))[:n]


def block_quadrature(pot, kappa):
    """H/F in basis exp(i(3k+kappa)g); potential elements by quadrature."""
    n = 128
    vhat = np.fft.fft(pot(np.arange(n) * 2 * np.pi / (3 * n))) / n
    return np.diag((3 * ks + kappa) ** 2.0) + vhat[(ks[:, None] - ks[None, :]) % n]


def ring(q, n, nlev):
    """Second-order finite differences on the full ring; returns a and <C3>."""
    h = 2 * np.pi / n
    idx = np.arange(n)
    H = np.diag(2 / h**2 + 4.5 * q * (1 - np.cos(3 * h * idx)))
    H[idx, (idx + 1) % n] = -1 / h**2
    H[(idx + 1) % n, idx] = -1 / h**2
    w, v = eigh(H, subset_by_index=[0, nlev - 1])
    return 4 * w / 9 - 2 * q, np.sum(v * np.roll(v, n // 3, axis=0), axis=0)


def monodromy(a, q):
    """Returns D, D' from the integral formula, det M."""
    def rhs_ode(t, u):
        w = 2 * q * np.cos(2 * t) - a
        return [u[1], w * u[0], u[3], w * u[2], u[0]**2, u[0] * u[2], u[2]**2]
    s = solve_ivp(rhs_ode, [0, np.pi], [1, 0, 0, 1, 0, 0, 0], method="DOP853",
                  rtol=1e-12, atol=1e-13)
    m11, m21, m12, m22, i11, i12, i22 = s.y[:, -1]
    return m11 + m22, (m11 - m22) * i12 - m12 * i11 + m21 * i22, m11 * m22 - m12 * m21


# worked example
I_red, V3 = 20000.0, 1.8e-3
F = 1 / (2 * I_red)
q = V3 / (9 * F)
unit = 9 * F / 4
NV = 5
aA, aE = levels(q, 0.0, NV), levels(q, NU_E, NV)
aC, aP = levels(q, 0.5, NV), levels(q, 1.0, NV)

# 2. matrix elements by quadrature, and sigma = +1, -1 degeneracy
pot = lambda t: V3 / (2 * F) * (1 - np.cos(3 * t))
for sigma in (0, 1, -1):
    Hq = 4 * block_quadrature(pot, sigma) / 9 - 2 * q * np.eye(2 * K + 1)
    assert np.abs(Hq - block(q, 2 * sigma / 3)).max() < 1e-10
assert np.abs(levels(q, NU_E) - levels(q, -NU_E)).max() < 1e-10

# 3. full ring; Richardson leaves an O(h^4) error of about 5e-7 in a
w1, _ = ring(q, 600, 3 * NV)
w2, c3 = ring(q, 1200, 3 * NV)
w_ring = (4 * w2 - w1) / 3
assert np.abs(w_ring - np.sort(np.concatenate([aA, aE, aE]))).max() < 1e-4
expected = np.concatenate([[1, -.5, -.5] if v % 2 == 0 else [-.5, -.5, 1]
                           for v in range(NV)])
assert np.abs(c3 - expected).max() < 1e-6
pattern = "".join("A" if c > 0 else "E" for c in c3)

# 4. A levels: library values and parity
lib = [mathieu_a(0, q), mathieu_b(2, q), mathieu_a(2, q), mathieu_b(4, q), mathieu_a(4, q)]
assert np.abs(aA - np.array(lib)).max() < 1e-6
vec = np.linalg.eigh(block(q, 0.0))[1]
parity = [float(vec[:, v] @ vec[::-1, v]) for v in range(NV)]
assert np.allclose(parity, [(-1) ** v for v in range(NV)], atol=1e-8)

# 5. discriminant, its derivative, band slope
D_low = monodromy(-2 * q - 0.1, q)[0]
assert D_low > 2
rows = []
for v in range(NV):
    DA = monodromy(aA[v], q)[0]
    DE, dDE, det = monodromy(aE[v], q)
    DC, dDC, _ = monodromy(aC[v], q)
    assert abs(DA - 2) < 1e-6 and abs(DE + 1) < 1e-6 and abs(DC) < 1e-6
    assert abs(det - 1) < 1e-6
    h = 1e-4
    fd = (monodromy(aE[v] + h, q)[0] - monodromy(aE[v] - h, q)[0]) / (2 * h)
    assert abs(fd / dDE - 1) < 1e-5
    assert np.sign(dDE) == (-1) ** (v + 1)
    dn = 1e-3
    slope_fd = (levels(q, NU_E + dn)[v] - levels(q, NU_E - dn)[v]) / (2 * dn * np.pi)
    assert abs(slope_fd / (-2 * np.sin(np.pi * NU_E) / dDE) - 1) < 1e-4
    rows.append((DA, DE, dDE, dDC))

# 6. alternation and monotonic bands for many barriers
signs = (-1.0) ** np.arange(8)
for qq in (0.0, 0.1, 1.0, 4.0, 8.0, 20.0):
    assert np.all(signs * (levels(qq, NU_E) - levels(qq, 0.0)) > 0)
    band = np.array([levels(qq, nu) for nu in np.linspace(0, 1, 21)])
    assert np.all(signs * np.diff(band, axis=0) > 0)
skew = lambda t: 20 * (1 - np.cos(3 * t)) + 9 * (1 - np.cos(6 * t)) + 7 * np.sin(6 * t)
skew_split = (np.linalg.eigvalsh(block_quadrature(skew, 1))
              - np.linalg.eigvalsh(block_quadrature(skew, 0)))[:8]
assert np.all(signs * skew_split > 0)
assert np.allclose(2.25 * levels(0, 0.0, 5), [0, 9, 9, 36, 36])
assert np.allclose(2.25 * levels(0, NU_E, 5), [1, 4, 16, 25, 49])

# 7. small-q gaps; relative correction is O(q^2)
q0 = 0.1
l0 = levels(q0, 0.0)
gaps = []
for n in (1, 2):
    lead = 2 * q0 ** (2 * n) / np.prod([4 * n * n - 4 * k * k for k in range(1 - n, n)])
    gap = l0[2 * n] - l0[2 * n - 1]
    assert abs(gap / lead - 1) < 1e-2
    gaps.append((n, gap, lead))

# 8. deep-well rule
def ratio(qq):
    return ((levels(qq, NU_E)[0] - levels(qq, 0.0)[0])
            / (levels(qq, 1.0)[0] - levels(qq, 0.0)[0]))
ratios = {qq: ratio(qq) for qq in (4.0, 8.0, 16.0)}
assert abs(ratios[8.0] - 0.75) < 2e-3
assert abs(ratios[16.0] - 0.75) < abs(ratios[4.0] - 0.75)
assert abs((-3 / rows[0][3]) / (aE[0] - aA[0]) - 1) < 3e-3

print(f"I = {I_red:.0f} m_e a0^2, F = {F:.4e} Eh = {F*CM:.4f} cm^-1")
print(f"V3 = {V3:.4e} Eh = {V3*CM:.2f} cm^-1")
print(f"q = {q:.4f}, s = {4*q:.4f}, barrier top a = 2q = {2*q:.4f}")
print(f"9F/4 = {unit:.5e} Eh; V3/2 = {V3/2:.3e} Eh; V3/4 = {V3/4:.3e} Eh")
om = 3 * np.sqrt(F * V3)
print(f"harmonic quantum 3 sqrt(F V3) = {om:.5e} Eh = {om*CM:.2f} cm^-1")
print(f"1 Eh = {CM:.2f} cm^-1 = {GHZ:.1f} GHz")
print("free rotor E/F: A 0 9 9 36 36; E 1 4 16 25 49")
print("ring order of levels: " + pattern)
print(f"max |ring - blocks| in a = "
      f"{np.abs(w_ring - np.sort(np.concatenate([aA, aE, aE]))).max():.1e}")
print(f"D(a = -2q - 0.1) = {D_low:.4e}")
for v in range(NV):
    DA, DE, dDE, dDC = rows[v]
    EA, EE = unit * (aA[v] + 2 * q), unit * (aE[v] + 2 * q)
    d = EE - EA
    width = abs(aP[v] - aA[v])
    print(f"v={v} a_A = {aA[v]:.7f}, a_E = {aE[v]:.7f}, a(theta=pi) = {aP[v]:.7f},"
          f" A parity {parity[v]:+.0f}")
    print(f"v={v} E_A = {EA:.7e} Eh = {EA*CM:.4f} cm^-1;"
          f" E_E = {EE:.7e} Eh = {EE*CM:.4f} cm^-1")
    print(f"v={v} E_E-E_A = {d:+.5e} Eh = {d*CM:+.5g} cm^-1 = {d*GHZ:+.5g} GHz")
    print(f"v={v} D(a_A) = {DA:.6f}, D(a_E) = {DE:.6f}, D'(a_E) = {dDE:+.6g}")
    print(f"v={v} a_c = {aC[v]:.7f}, D'(a_c) = {dDC:+.6g},"
          f" t = {unit/dDC:+.5e} Eh, -3t = {-3*unit/dDC:+.5e} Eh")
    print(f"v={v} band width = {unit*width:.5e} Eh,"
          f" (E_E-E_A)/width = {(aE[v]-aA[v])/width:+.5f}")
for qq, r in ratios.items():
    print(f"v=0 splitting/width at q = {qq:.0f}: {r:.6f}")
for n, gap, lead in gaps:
    print(f"q = {q0}: a_{2*n}-b_{2*n} = {gap:.5e}, leading term = {lead:.5e}")
print("skew V/F = 20(1-cos3g)+9(1-cos6g)+7 sin6g, (E_E-E_A)/F, v=0..4:")
print("  " + " ".join(f"{s:+.4g}" for s in skew_split[:5]))
print("ALL CHECKS PASSED")
```

Running it gives:

```
I = 20000 m_e a0^2, F = 2.5000e-05 Eh = 5.4869 cm^-1
V3 = 1.8000e-03 Eh = 395.05 cm^-1
q = 8.0000, s = 32.0000, barrier top a = 2q = 16.0000
9F/4 = 5.62500e-05 Eh; V3/2 = 9.000e-04 Eh; V3/4 = 4.500e-04 Eh
harmonic quantum 3 sqrt(F V3) = 6.36396e-04 Eh = 139.67 cm^-1
1 Eh = 219474.63 cm^-1 = 6579683.9 GHz
free rotor E/F: A 0 9 9 36 36; E 1 4 16 25 49
ring order of levels: AEEEEAAEEEEAAEE
max |ring - blocks| in a = 4.7e-07
D(a = -2q - 0.1) = 1.1631e+05
v=0 a_A = -10.6067292, a_E = -10.6057086, a(theta=pi) = -10.6053681, A parity +1
v=0 E_A = 3.0337148e-04 Eh = 66.5823 cm^-1; E_E = 3.0342889e-04 Eh = 66.5949 cm^-1
v=0 E_E-E_A = +5.74135e-08 Eh = +0.012601 cm^-1 = +0.37776 GHz
v=0 D(a_A) = 2.000000, D(a_E) = -1.000000, D'(a_E) = -2938.02
v=0 a_c = -10.6060489, D'(a_c) = -2938.81, t = -1.91404e-08 Eh, -3t = +5.74213e-08 Eh
v=0 band width = 7.65617e-08 Eh, (E_E-E_A)/width = +0.74990
v=1 a_A = -0.3893618, a_E = -0.4244275, a(theta=pi) = -0.4359436, A parity -1
v=1 E_A = 8.7809840e-04 Eh = 192.7203 cm^-1; E_E = 8.7612595e-04 Eh = 192.2874 cm^-1
v=1 E_E-E_A = -1.97245e-06 Eh = -0.4329 cm^-1 = -12.978 GHz
v=1 D(a_A) = 2.000000, D(a_E) = -1.000000, D'(a_E) = +86.5172
v=1 a_c = -0.4128263, D'(a_c) = +85.8783, t = +6.54997e-07 Eh, -3t = -1.96499e-06 Eh
v=1 band width = 2.62023e-06 Eh, (E_E-E_A)/width = -0.75278
v=2 a_A = 8.1152388, a_E = 8.5414785, a(theta=pi) = 8.7099144, A parity +1
v=2 E_A = 1.3564822e-03 Eh = 297.7134 cm^-1; E_E = 1.3804582e-03 Eh = 302.9755 cm^-1
v=2 E_E-E_A = +2.39760e-05 Eh = +5.2621 cm^-1 = +157.75 GHz
v=2 D(a_A) = 2.000000, D(a_E) = -1.000000, D'(a_E) = -6.24127
v=2 a_c = 8.3881899, D'(a_c) = -6.8085, t = -8.26173e-06 Eh, -3t = +2.47852e-05 Eh
v=2 band width = 3.34505e-05 Eh, (E_E-E_A)/width = +0.71676
v=3 a_A = 17.1825278, a_E = 14.7002602, a(theta=pi) = 14.1818804, A parity -1
v=3 E_A = 1.8665172e-03 Eh = 409.6532 cm^-1; E_E = 1.7268896e-03 Eh = 379.0085 cm^-1
v=3 E_E-E_A = -1.39628e-04 Eh = -30.645 cm^-1 = -918.71 GHz
v=3 D(a_A) = 2.000000, D(a_E) = -1.000000, D'(a_E) = +1.83858
v=3 a_c = 15.2841859, D'(a_c) = +1.57612, t = +3.56889e-05 Eh, -3t = -1.07067e-04 Eh
v=3 band width = 1.68786e-04 Eh, (E_E-E_A)/width = -0.82724
v=4 a_A = 19.2527051, a_E = 23.4311700, a(theta=pi) = 26.2209995, A parity +1
v=4 E_A = 1.9829647e-03 Eh = 435.2104 cm^-1; E_E = 2.2180033e-03 Eh = 486.7955 cm^-1
v=4 E_E-E_A = +2.35039e-04 Eh = +51.585 cm^-1 = +1546.5 GHz
v=4 D(a_A) = 2.000000, D(a_E) = -1.000000, D'(a_E) = -0.648132
v=4 a_c = 22.0769503, D'(a_c) = -0.802178, t = -7.01216e-05 Eh, -3t = +2.10365e-04 Eh
v=4 band width = 3.91967e-04 Eh, (E_E-E_A)/width = +0.59964
v=0 splitting/width at q = 4: 0.747920
v=0 splitting/width at q = 8: 0.749899
v=0 splitting/width at q = 16: 0.749999
q = 0.1: a_2-b_2 = 4.99446e-03, leading term = 5.00000e-03
q = 0.1: a_4-b_4 = 8.67998e-08, leading term = 8.68056e-08
skew V/F = 20(1-cos3g)+9(1-cos6g)+7 sin6g, (E_E-E_A)/F, v=0..4:
  +0.008701 -0.9246 +3.081 -8.92 +11.65
ALL CHECKS PASSED
```
